# Exponential filling of an empty level by a full wide-band lead: a numerical check

```python
"""
Result under test: an empty level suddenly coupled at time 0 to a completely
filled wide-band lead has occupation n(t) = 1 - exp(-Gamma t / hbar).

Gamma = 2 pi sum_k |V_k|^2 delta(E - E_k) is the full level width.
n is the occupation of one spin orbital; V_k couples it to lead state k.
Tests use units hbar = Gamma = 1. The finite lead has a flat band from
-half_width to +half_width. The worked example uses meV, eV, fs, nm and K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.special import expit
from scipy.stats import poisson


class FiniteLead:
    """One level plus a discretized flat band, diagonalized exactly."""

    def __init__(self, level, half_width, spacing=0.1):
        count = int(round(2 * half_width / spacing))
        self.band = -half_width + spacing * (np.arange(count) + 0.5)
        self.coupling = np.sqrt(spacing / (2 * np.pi))
        h = np.diag(np.concatenate(([level], self.band)))
        h[0, 1:] = h[1:, 0] = self.coupling
        self.energy, self.vectors = np.linalg.eigh(h)

    def amplitudes(self, time):
        """Row of the evolution operator that ends on the level."""
        phase = np.exp(-1j * self.energy * time)
        return self.vectors @ (phase * self.vectors[0])

    def occupation(self, time, lead_filling=1.0, level_filling=0.0):
        weight = np.abs(self.amplitudes(time))**2
        return level_filling * weight[0] + np.sum(lead_filling * weight[1:])


def filled_law(time):
    return 1 - np.exp(-time)


def empty_state_loss(time, depth, thermal):
    """Occupation lost because lead states above the Fermi level are empty.
    depth = Fermi energy minus level energy; all in units of Gamma."""
    top = depth + 4000.0
    low = min(depth - 40 * thermal, -40.0)
    x = np.arange(low, top, 0.02)
    empty = expit((x - depth) / thermal)
    build_up = np.abs(1 - np.exp((1j * x - 0.5) * time))**2
    inside = trapezoid(empty * build_up / (x**2 + 0.25), x) / (2 * np.pi)
    return inside + (1 + np.exp(-time)) / (2 * np.pi * x[-1])


# --- exponential filling, and its approach as the band widens
times = [0.5, 1.0, 2.0, 4.0]
errors = {}
for width in (20, 40, 80):
    lead = FiniteLead(3.0, width)
    errors[width] = max(abs(lead.occupation(t) - filled_law(t)) for t in times)
    if width == 20:
        short = 0.1 / width
        quadratic = len(lead.band) * lead.coupling**2 * short**2
        short_ratio = lead.occupation(short) / quadratic
assert errors[80] < 0.006
assert errors[80] < 0.4 * errors[20]
assert abs(short_ratio - 1) < 0.005
exact_at_one = lead.occupation(1.0)

# --- another level energy gives the same filling
other = FiniteLead(-5.0, 80)
level_shift_change = max(abs(other.occupation(t) - lead.occupation(t))
                         for t in times)
assert level_shift_change < 0.003

# --- partly filled level at the start
for t in times:
    expected = 1 - 0.7 * np.exp(-t)
    assert abs(lead.occupation(t, level_filling=0.3) - expected) < 0.006

# --- filling rate from a finite difference of the exact occupation
step = 0.05
slope = (lead.occupation(1 + step) - lead.occupation(1 - step)) / (2 * step)
assert abs(slope - np.exp(-1.0)) < 0.02

# --- lesser function at two different times (divided by i/hbar)
t_a, t_b = 1.5, 0.6
row_a, row_b = lead.amplitudes(t_a), lead.amplitudes(t_b)
two_time_exact = np.sum(row_a[1:] * row_b[1:].conj())
two_time_law = np.exp(-3j * (t_a - t_b)) * (
    np.exp(-abs(t_a - t_b) / 2) - np.exp(-(t_a + t_b) / 2))
assert abs(two_time_exact - two_time_law) < 0.01

# --- double time integral with a finite-band lesser self-energy
cut, points = 100.0, 1600
s = (np.arange(points) + 0.5) / points
kernel = cut / np.pi * np.sinc(cut * (s[:, None] - s[None, :]) / np.pi)
decay = np.exp(-(1 - s) / 2)
keldysh = decay @ kernel @ decay / points**2
edge_loss = (1 + np.exp(-1.0)) / (np.pi * cut)
assert abs(keldysh - filled_law(1.0)) < 0.006
assert abs(keldysh + edge_loss - filled_law(1.0)) < 5e-4

# --- lead filled only up to a Fermi level close to the level
filling = expit((3.0 + 1.0 - lead.band) / 1.0)
for t in (0.7, 2.0, 6.0):
    loss = empty_state_loss(t, 1.0, 1.0)
    assert loss > 0.05
    assert abs(lead.occupation(t, filling) - filled_law(t) + loss) < 0.008

# --- Gamma rising linearly during a ramp: direct time propagation
ramp, end, dt = 1.0, 2.0, 0.0025
band = -40 + 0.1 * (np.arange(800) + 0.5)
uniform = 1 / np.sqrt(len(band))
half_step = np.exp(0.5j * band * dt)
on_level, on_lead = 1.0 + 0j, np.zeros(len(band), complex)
for index in reversed(range(int(round(end / dt)))):
    gamma_now = min((index + 0.5) * dt / ramp, 1.0)
    angle = dt * np.sqrt(gamma_now * len(band) * 0.1 / (2 * np.pi))
    on_lead = on_lead * half_step
    part = uniform * np.sum(on_lead)
    on_lead = on_lead + uniform * ((np.cos(angle) - 1) * part
                                  + 1j * np.sin(angle) * on_level)
    on_level = np.cos(angle) * on_level + 1j * np.sin(angle) * part
    on_lead = on_lead * half_step
ramp_exact = np.sum(np.abs(on_lead)**2)
ramp_law = filled_law(end - ramp / 2)
assert abs(ramp_exact - ramp_law) < 0.01

# --- worked example: rough values for a Pd contact on silicon
gamma_mev, depth_ev, temperature = 2.0, 0.25, 300.0
gap_ev, barrier_ev, band_depth_ev = 1.12, 0.75, 6.0
ramp_fs, doubling_ev = 50.0, 0.5
radius_nm, distance_nm, permittivity = 1.0, 2.0, 11.7
phonon_ev, huang_rhys = 0.06, 1.0
speed_cm, section_cm2, valence_cm3 = 1e7, 1e-15, 2.7e19
field_mv_cm, hole_mass = 0.1, 0.3

gamma_j = gamma_mev * 1e-3 * const.e
rate = gamma_j / const.hbar
tau_fs = 1e15 / rate
current_ua = const.e * rate * 1e6
gamma_ev = gamma_mev * 1e-3
kt_ev = const.k * temperature / const.e
kt_hot_ev = const.k * 400.0 / const.e
depth_g = depth_ev / gamma_ev
loss_tau = empty_state_loss(1.0, depth_g, kt_ev / gamma_ev)
loss_late = empty_state_loss(60.0, depth_g, kt_ev / gamma_ev)
loss_hot = empty_state_loss(60.0, depth_g, kt_hot_ev / gamma_ev)
below_ev = band_depth_ev - depth_ev
bottom_loss = (1 + np.exp(-1.0)) * gamma_ev / (2 * np.pi * below_ev)
onset_fs = const.hbar / (below_ev * const.e) * 1e15
width_change = 100 * (2**(gamma_ev / doubling_ev) - 1)
ramp_n = filled_law(1 - 0.5 * ramp_fs / tau_fs)
coulomb_ev_nm = const.e * 1e9 / (4 * np.pi * const.epsilon_0 * permittivity)
repulsion_ev = coulomb_ev_nm * (1 / radius_nm - 1 / (2 * distance_nm))
second_depth = depth_ev - repulsion_ev
second_loss = empty_state_loss(60.0, second_depth / gamma_ev, kt_ev / gamma_ev)
quanta = int(depth_ev / phonon_ev)
blocked = poisson.sf(quanta, huang_rhys)
valence_ev = gap_ev - barrier_ev - depth_ev
valence_rate = speed_cm * section_cm2 * valence_cm3 * np.exp(-valence_ev / kt_ev)
exponent = (4 * np.sqrt(2 * hole_mass * const.m_e) * (valence_ev * const.e)**1.5
            / (3 * const.hbar * const.e * field_mv_cm * 1e8))

print("TESTS (hbar = Gamma = 1)")
for width, error in errors.items():
    print(f"largest error of n, half-width {width}: {error:.5f}")
print(f"exact n at t=1, half-width 80: {exact_at_one:.4f}")
print(f"exponential law at t=1: {filled_law(1.0):.4f}")
print(f"change of n, level moved by 8: {level_shift_change:.5f}")
print(f"short-time n / quadratic law: {short_ratio:.5f}")
print(f"double-integral n at t=1, half-width 100: {keldysh:.4f}")
print(f"|two-time function| exact, law: {abs(two_time_exact):.4f}, "
      f"{abs(two_time_law):.4f}")
print(f"ramped n exact, law: {ramp_exact:.4f}, {ramp_law:.4f}")
print("EXAMPLE INPUTS (rough, Pd contact on silicon)")
print(f"Gamma: {gamma_mev:.1f} meV")
print(f"level below Fermi energy: {depth_ev:.2f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"silicon gap: {gap_ev:.2f} eV")
print(f"electron barrier: {barrier_ev:.2f} eV")
print(f"metal band bottom below Fermi energy: {band_depth_ev:.1f} eV")
print("EXAMPLE RESULTS")
print(f"filling rate Gamma/hbar: {rate:.4e} 1/s")
print(f"filling time hbar/Gamma: {tau_fs:.1f} fs")
for t_fs in (100.0, 500.0, 1000.0):
    print(f"occupation at {t_fs:.0f} fs: {filled_law(t_fs / tau_fs):.4f}")
print(f"time to 90 % filling: {tau_fs * np.log(10):.0f} fs")
print(f"time to 99 % filling: {tau_fs * np.log(100):.0f} fs")
print(f"initial current per spin orbital: {current_ua:.4f} uA")
print("NEGLECTED EFFECTS (estimates)")
print(f"thermal energy: {kt_ev * 1e3:.2f} meV")
print(f"empty-state loss of n at hbar/Gamma: {loss_tau:.5f}")
print(f"empty-state loss at late times, 300 K: {loss_late:.5f}")
print(f"empty-state loss at late times, 400 K: {loss_hot:.5f}")
print(f"band-bottom loss at hbar/Gamma: {bottom_loss:.1e}")
print(f"quadratic-onset time scale: {onset_fs:.3f} fs")
print(f"energy over which Gamma doubles: {doubling_ev:.1f} eV")
print(f"change of Gamma across level width: {width_change:.2f} %")
print(f"switching ramp, delay: {ramp_fs:.0f} fs, {ramp_fs / 2:.0f} fs")
print(f"n at hbar/Gamma, sudden, ramped: {filled_law(1):.4f}, {ramp_n:.4f}")
print(f"radius, distance to metal: {radius_nm:.1f} nm, {distance_nm:.1f} nm")
print(f"relative permittivity: {permittivity:.1f}")
print(f"repulsion of second electron: {repulsion_ev:.3f} eV")
print(f"second electron below Fermi energy: {second_depth:.3f} eV")
print(f"its late empty-state loss: {second_loss:.4f}")
print(f"phonon energy, Huang-Rhys factor: {phonon_ev:.2f} eV, {huang_rhys:.1f}")
print(f"blocked phonon weight above {quanta} quanta: {blocked:.4f}")
print(f"level above valence edge: {valence_ev:.2f} eV")
print(f"thermal speed, cross section: {speed_cm:.0e} cm/s, {section_cm2:.0e} cm2")
print(f"valence density of states: {valence_cm3:.1e} 1/cm3")
print(f"valence exchange rate / filling rate: {valence_rate / rate:.1e}")
print(f"field, hole mass: {field_mv_cm:.1f} MV/cm, {hole_mass:.1f} m_e")
print(f"field-tunnelling factor: {np.exp(-exponent):.1e}")
print("all assertions hold")
```

Printed output:

```
TESTS (hbar = Gamma = 1)
largest error of n, half-width 20: 0.01579
largest error of n, half-width 40: 0.00733
largest error of n, half-width 80: 0.00366
exact n at t=1, half-width 80: 0.6306
exponential law at t=1: 0.6321
change of n, level moved by 8: 0.00010
short-time n / quadratic law: 0.99965
double-integral n at t=1, half-width 100: 0.6278
|two-time function| exact, law: 0.2877, 0.2877
ramped n exact, law: 0.7775, 0.7769
EXAMPLE INPUTS (rough, Pd contact on silicon)
Gamma: 2.0 meV
level below Fermi energy: 0.25 eV
temperature: 300 K
silicon gap: 1.12 eV
electron barrier: 0.75 eV
metal band bottom below Fermi energy: 6.0 eV
EXAMPLE RESULTS
filling rate Gamma/hbar: 3.0385e+12 1/s
filling time hbar/Gamma: 329.1 fs
occupation at 100 fs: 0.2620
occupation at 500 fs: 0.7811
occupation at 1000 fs: 0.9521
time to 90 % filling: 758 fs
time to 99 % filling: 1516 fs
initial current per spin orbital: 0.4868 uA
NEGLECTED EFFECTS (estimates)
thermal energy: 25.85 meV
empty-state loss of n at hbar/Gamma: 0.00186
empty-state loss at late times, 300 K: 0.00139
empty-state loss at late times, 400 K: 0.00209
band-bottom loss at hbar/Gamma: 7.6e-05
quadratic-onset time scale: 0.114 fs
energy over which Gamma doubles: 0.5 eV
change of Gamma across level width: 0.28 %
switching ramp, delay: 50 fs, 25 fs
n at hbar/Gamma, sudden, ramped: 0.6321, 0.6031
radius, distance to metal: 1.0 nm, 2.0 nm
relative permittivity: 11.7
repulsion of second electron: 0.092 eV
second electron below Fermi energy: 0.158 eV
its late empty-state loss: 0.0045
phonon energy, Huang-Rhys factor: 0.06 eV, 1.0
blocked phonon weight above 4 quanta: 0.0037
level above valence edge: 0.12 eV
thermal speed, cross section: 1e+07 cm/s, 1e-15 cm2
valence density of states: 2.7e+19 1/cm3
valence exchange rate / filling rate: 8.6e-04
field, hole mass: 0.1 MV/cm, 0.3 m_e
field-tunnelling factor: 1.8e-07
all assertions hold
```
